# Luttinger parameters from directional hole masses

Dear colleague,

Six hole masses, two each along [100], [110] and [111], contain three numbers: $\gamma_1$, $|\gamma_2|$ and $|\gamma_3|$. The other three pieces of information are checks on the data. Below I derive the formulas that turn masses into parameters, the checks, and the reason why the signs of $\gamma_2$ and $\gamma_3$ stay open. An example with a model of the silicon valence edge comes last.

## Premises and conventions

1. The crystal has the diamond structure, without strain and without a magnetic field. Its valence band maximum lies at $\mathbf k=0$.
2. The maximum is fourfold degenerate. Its four states have equal parity and transform under cubic rotations and time reversal like the states of an angular momentum $J=3/2$. All other levels lie at a finite distance in energy.
3. The energy is kept to second order in $\mathbf k$.
4. Hole energies $E$ are counted positive downwards from the maximum. The matrices $J_x,J_y,J_z$ are dimensionless, with $[J_x,J_y]=iJ_z$ and cyclic permutations.
5. The mass in the direction of the unit vector $\mathbf n$ is defined along the ray $\mathbf k=k\mathbf n$ by $E=\hbar^2k^2/2m(\mathbf n)$. The free-electron mass is $m_0$. "Heavy" (h) and "light" (l) denote the larger and the smaller mass in the given direction, whatever the angular momentum of the states.
6. Both masses are positive in every direction.

Since the energies are linear in inverse masses, I use
$$w_h=\frac{m_0}{m_h},\qquad w_l=\frac{m_0}{m_l},\qquad w_l\ge w_h .$$

## The band-edge matrix

Near the maximum, the hole energies are the eigenvalues of a Hermitian $4\times4$ matrix $H(\mathbf k)$. As the four states have equal parity, inversion gives $H(-\mathbf k)=H(\mathbf k)$. Terms linear in $\mathbf k$ are therefore absent, and with the zero of energy at the maximum the quadratic terms remain.

Which matrices may accompany the products $k_ik_j$? The 16 independent Hermitian $4\times4$ matrices can be grouped into tensors of rank 0, 1, 2 and 3 built from $\mathbf J$, with 1, 3, 5 and 7 members. Time reversal changes the sign of $\mathbf J$, so ranks 1 and 3 are odd and ranks 0 and 2 are even. The products $k_ik_j$ are even. This leaves the unit matrix and the five matrices of rank 2, for which I choose
$$G_1=\frac{J_yJ_z+J_zJ_y}{\sqrt3},\quad G_2=\frac{J_zJ_x+J_xJ_z}{\sqrt3},\quad G_3=\frac{J_xJ_y+J_yJ_x}{\sqrt3},$$
$$G_4=\frac{J_x^2-J_y^2}{\sqrt3},\qquad G_5=J_z^2-\frac54 .$$

Under the cubic group the six products $k_ik_j$ split into three irreducible sets:

- the invariant $k^2$;
- the doublet $\big(2k_z^2-k_x^2-k_y^2,\ \sqrt3(k_x^2-k_y^2)\big)$;
- the triplet $(k_yk_z,\ k_zk_x,\ k_xk_y)$.

The matrices split in the same way. The unit matrix is invariant. Replacing $k_i$ by $J_i$ in the doublet gives $3(G_5,G_4)$, because $J_x^2+J_y^2+J_z^2=15/4$. Replacing each product in the triplet by its symmetrised counterpart $J_iJ_j+J_jJ_i$ gives $\sqrt3(G_1,G_2,G_3)$.

An invariant can be formed from two irreducible sets if they are of the same kind, and then in one way, namely as the sum of products of corresponding members. Hence $H$ has three real constants. With Luttinger's normalisation of them,
$$H=\frac{\hbar^2}{2m_0}\left(\gamma_1k^2-M\right),$$
$$M=\gamma_2\left[(2k_z^2-k_x^2-k_y^2)G_5+\sqrt3(k_x^2-k_y^2)G_4\right]+2\sqrt3\,\gamma_3\left[k_yk_zG_1+k_zk_xG_2+k_xk_yG_3\right].$$

The constant $\gamma_1$ sets the isotropic part. The constants $\gamma_2$ and $\gamma_3$ split the four states.

## Eigenvalues by squaring

The matrix $M$ need not be diagonalised element by element, because its square is a multiple of the unit matrix. To see this, order the basis as $J_z=3/2,\,1/2,\,-1/2,\,-3/2$ and regard the four positions as two two-valued labels. The matrix elements of $\mathbf J$ then give
$$G_1=\sigma_z\otimes\sigma_y,\quad G_2=\sigma_z\otimes\sigma_x,\quad G_3=\sigma_y\otimes 1,\quad G_4=\sigma_x\otimes1,\quad G_5=\sigma_z\otimes\sigma_z,$$
with the Pauli matrices $\sigma_i$. For example, $J_z^2-5/4$ has the diagonal $(1,-1,-1,1)$, which is that of $\sigma_z\otimes\sigma_z$.

Each $G_a$ squares to the unit matrix. Two different ones anticommute:

- $G_1,G_2,G_5$ share the first factor $\sigma_z$, and their second factors are different Pauli matrices.
- $G_3$ and $G_4$ have different Pauli matrices as first factors and the unit matrix as second factor.
- A member of the first group and one of the second have anticommuting first factors and commuting second factors.

All mixed terms therefore cancel in $M^2$, and the squares of the five coefficients add up:
$$M^2=\gamma_2^2\left[(2k_z^2-k_x^2-k_y^2)^2+3(k_x^2-k_y^2)^2\right]+12\gamma_3^2\,(k_y^2k_z^2+k_z^2k_x^2+k_x^2k_y^2).$$

In the first bracket every $k_i^4$ has the coefficient 4 and every $k_i^2k_j^2$ with $i\ne j$ the coefficient $-4$. Since $k^4$ contains $k_i^2k_j^2$ twice, the bracket equals $4k^4-12(k_y^2k_z^2+k_z^2k_x^2+k_x^2k_y^2)$.

For $\mathbf k=k\mathbf n$ define the direction number
$$Q(\mathbf n)=n_y^2n_z^2+n_z^2n_x^2+n_x^2n_y^2 .$$
Then $M^2=k^4\rho^2$ with
$$\rho(\mathbf n)=\sqrt{4\gamma_2^2\,(1-3Q)+12\gamma_3^2\,Q}\;\ge 0 .$$

The eigenvalues of $M$ can thus be $+k^2\rho$ and $-k^2\rho$. Every $G_a$ has zero trace, so $M$ has zero trace, and for $\rho>0$ each sign occurs twice. The hole energies are
$$E=\frac{\hbar^2k^2}{2m_0}\left[\gamma_1\mp\rho(\mathbf n)\right],$$
and comparison with the definition of the mass gives
$$w_h(\mathbf n)=\gamma_1-\rho(\mathbf n),\qquad w_l(\mathbf n)=\gamma_1+\rho(\mathbf n).$$

The range of $Q$ follows from $n_x^2+n_y^2+n_z^2=1$, which gives
$$1-3Q=\tfrac12\left[(n_x^2-n_y^2)^2+(n_y^2-n_z^2)^2+(n_z^2-n_x^2)^2\right]\ge0 .$$
So $0\le Q\le 1/3$. As $\rho^2$ is linear in $Q$, its extreme values are $4\gamma_2^2$ and $4\gamma_3^2$. Premise 6 therefore means $\gamma_1>2|\gamma_2|$ and $\gamma_1>2|\gamma_3|$.

## The three directions

Insert the unit vectors:

- [100]: $Q=0$, so $\rho=2|\gamma_2|$.
- [111]: each $n_i^2=1/3$, so $Q=3\cdot\frac19=\frac13$ and $\rho=2|\gamma_3|$.
- [110]: $n_x^2=n_y^2=1/2$ and $n_z=0$, so $Q=\frac14$ and $\rho=\sqrt{\gamma_2^2+3\gamma_3^2}$.

The inverse masses are therefore
$$\begin{aligned}
{[100]}:&\quad w_{h,l}=\gamma_1\mp2|\gamma_2|,\\
{[111]}:&\quad w_{h,l}=\gamma_1\mp2|\gamma_3|,\\
{[110]}:&\quad w_{h,l}=\gamma_1\mp\sqrt{\gamma_2^2+3\gamma_3^2},
\end{aligned}$$
with the upper sign for the heavy hole.

## From masses to parameters

For each direction form the sum and the difference of your two inverse masses,
$$s(\mathbf n)=w_l+w_h=2\gamma_1,\qquad \delta(\mathbf n)=w_l-w_h=2\rho(\mathbf n)\ge0 .$$
Solving for the parameters gives
$$\gamma_1=\frac{s}{2},\qquad |\gamma_2|=\frac{\delta_{100}}4,\qquad |\gamma_3|=\frac{\delta_{111}}4 .$$

Three well-chosen masses suffice. Both masses along [100] fix $\gamma_1$ and $|\gamma_2|$, and one further mass along [111], heavy or light, gives $2|\gamma_3|=|w-\gamma_1|$. The same holds with [100] and [111] interchanged.

If you have [100] and [110] but no [111] data, the three expressions for $\rho$ give
$$|\gamma_3|=\frac14\sqrt{\frac{4\delta_{110}^2-\delta_{100}^2}{3}} .$$

## The consistency relations

Six masses and three parameters leave three relations. Two come from the sums:
$$s_{100}=s_{111}=s_{110}.$$
The sum of the inverse heavy and light masses is thus the same in every direction, because $\rho$ cancels from it.

The third comes from the differences. Write $\gamma_2^2=\delta_{100}^2/16$ and $\gamma_3^2=\delta_{111}^2/16$ in $\delta^2=4\rho^2$:
$$\delta^2(\mathbf n)=(1-3Q)\,\delta_{100}^2+3Q\,\delta_{111}^2 .$$
For [110] this becomes
$$\delta_{110}^2=\frac{\delta_{100}^2+3\,\delta_{111}^2}{4}.$$

The three relations are also sufficient. If six positive inverse masses with $w_l\ge w_h$ fulfil them, the parameters computed from $s$, $\delta_{100}$ and $\delta_{111}$ return all six.

Three consequences are useful at the bench:

1. The four masses along [100] and [111] are subject to one check, $s_{100}=s_{111}$. Once it is passed, both [110] masses are fixed:
$$w_{h,l}^{110}=\frac s2\mp\frac14\sqrt{\delta_{100}^2+3\delta_{111}^2}.$$
2. The weights $1-3Q$ and $3Q$ are not negative and add up to 1. Hence $\delta(\mathbf n)$ lies between $\delta_{100}$ and $\delta_{111}$, and at common $s$ the heavy mass in any direction lies between the heavy masses along [100] and [111]. The same holds for the light mass.
3. Directions with equal $Q$ have equal masses. Along [112], $Q=(1+4+4)/36=1/4$, so the masses there must repeat those along [110].

## What the energies leave open

The function $\rho(\mathbf n)$ contains $\gamma_2$ and $\gamma_3$ through their squares, in every direction. The four sign choices $(\pm\gamma_2,\pm\gamma_3)$ therefore give identical bands under the premises above, and further directions cannot separate them.

The signs are carried by the states. For $\mathbf k$ along [001],
$$M=2\gamma_2k^2\left(J_z^2-\tfrac54\right).$$
The bracket is $+1$ for $J_z=\pm3/2$ and $-1$ for $J_z=\pm1/2$. The pair with $J_z=\pm3/2$ thus has $w=\gamma_1-2\gamma_2$. It is the heavy pair if $\gamma_2>0$ and the light pair if $\gamma_2<0$.

For $\mathbf k$ along [111], let $J_n=(J_x+J_y+J_z)/\sqrt3$. Expanding the square gives $J_n^2=\frac54+(G_1+G_2+G_3)/\sqrt3$, while the doublet part of $M$ vanishes. Hence
$$M=2\gamma_3k^2\left(J_n^2-\tfrac54\right),$$
and the sign of $\gamma_3$ decides in the same way which pair is heavy along [111].

To fix the signs you need to know, besides the masses, which angular-momentum projection the heavy states carry along [100] and along [111]. If heavy holes are labelled by the projection $\pm3/2$, the signs have already been put in by that label.

## Reading errors

The relations will not be met to the last digit, so you need a bound on the permitted mismatch. Let $\mu=m/m_0$ be the true value and $\tilde\mu$ the reading, with $|\mu-\tilde\mu|\le e<\tilde\mu$. Then
$$\left|\frac1\mu-\frac1{\tilde\mu}\right|=\frac{|\tilde\mu-\mu|}{\mu\tilde\mu}\le\frac{e}{\tilde\mu(\tilde\mu-e)}\equiv b .$$
For equal $e$, the bound $b$ is larger for the lighter mass.

Let $B=b_h+b_l$ for one direction. The triangle inequality gives these bounds:

- $B_{100}/4$ for $|\gamma_2|$ and $B_{111}/4$ for $|\gamma_3|$;
- $(B_{100}+B_{111})/4$ for the mean $\gamma_1=(s_{100}+s_{111})/4$;
- $B_{100}+B_{111}$ for the mismatch $|s_{100}-s_{111}|$.

A mismatch beyond the last bound contradicts either the stated reading error or one of the premises.

For the [110] prediction, note that $\sqrt{\gamma_2^2+3\gamma_3^2}$ is the length of the vector $(|\gamma_2|,\sqrt3|\gamma_3|)$. The lengths of two vectors differ by no more than the length of their difference. The predicted $w_h^{110}$ and $w_l^{110}$ are therefore each uncertain by at most
$$\beta=\frac{B_{100}+B_{111}}4+\frac14\sqrt{B_{100}^2+3B_{111}^2}.$$

## Illustration: a model of the silicon valence edge

Take a model of silicon with the assumed parameters $\gamma_1=$ 4.28, $\gamma_2=$ 0.34 and $\gamma_3=$ 1.45. I computed its six inverse masses and rounded the masses to three decimals. These rounded masses play the part of your readings, with $e=$ 0.0005.

| Direction | Model $w_h$ | Model $w_l$ | Reading $m_h/m_0$ | Reading $m_l/m_0$ |
|---|---|---|---|---|
| [100] | 3.60 | 4.96 | 0.278 | 0.202 |
| [111] | 1.38 | 7.18 | 0.725 | 0.139 |
| [110] | 1.75 | 6.81 | 0.573 | 0.147 |

Now forget the model and use the four readings along [100] and [111].

**Check of the sums.** The readings give $s_{100}=$ 8.548 and $s_{111}=$ 8.574. The mismatch is 0.026, and the permitted one is 0.046. The four masses are consistent.

**Parameters.** The mean of the sums and the two differences give

- $\gamma_1=$ 4.280, uncertain by at most 0.011;
- $|\gamma_2|=$ 0.3383, uncertain by at most 0.0047;
- $|\gamma_3|=$ 1.454, uncertain by at most 0.0067.

The assumed values lie within these bounds. Relative to its size, $|\gamma_2|$ is the less well determined of the two splitting parameters: its bound is 1.4 percent of its value, against 0.46 percent for $|\gamma_3|$.

**Prediction for [110].** With $\beta=$ 0.024, the heavy mass must lie between 0.567 and 0.583 $m_0$, and the light mass between 0.1461 and 0.1471 $m_0$. The two [110] readings, 0.573 and 0.147, fall inside these intervals, although they were not used to obtain them.

**Signs.** Replacing $\gamma_2=$ 0.34 by $\gamma_2=$ −0.34 in the model leaves the whole table unchanged. The readings therefore return $|\gamma_2|$, and the positive sign has to come from the projection $\pm3/2$ of the heavy states along [100].

With kind regards